# Fang-Howard trial energy and exact Airy energy in a linear potential: a program that tests the result

```python
# RESULT UNDER TEST
# An electron (mass m) in V = e F z, z > 0, with a hard wall at z = 0.
# Trial state z exp(-b z/2): the minimum is at b l = 6^(1/3), with energy
# (243/16)^(1/3) E0; the exact ground energy is a1 E0, Ai(-a1) = 0.
# Here l = (hbar^2/(2 m e F))^(1/3) and E0 = e F l.
# Scaled problem: H = -d^2/dx^2 + x, x = z/l, energy in E0, beta = b l.
# Physical problem: lengths in nm, energies in eV, fields in V/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy, gamma

airy_roots = -ai_zeros(20)[0]
a1, a2 = airy_roots[:2]

# ---------- variational energies from their definition ----------
dx = 0.002
x = np.arange(0.0, 40.0 + dx / 2, dx)


def energy_parts(psi):
    """Kinetic and potential means of a real trial state on the grid."""
    norm = np.sum(psi**2) * dx
    kinetic = np.sum(np.diff(psi)**2) / dx / norm
    potential = np.sum(x * psi**2) * dx / norm
    return kinetic, potential


def fang_howard(beta):
    return x * np.exp(-beta * x / 2)


def three_halves(g):
    return x * np.exp(-g * x**1.5)


for beta in (0.8, 1.5, 3.0):
    kin, pot = energy_parts(fang_howard(beta))
    assert abs(kin - beta**2 / 4) < 1e-4
    assert abs(pot - 3 / beta) < 1e-4

beta_min = 6 ** (1 / 3)
e_fh = (243 / 16) ** (1 / 3)
search = minimize_scalar(lambda s: sum(energy_parts(fang_howard(s))),
                         bounds=(0.5, 5), method="bounded",
                         options={"xatol": 1e-8})
assert abs(search.x - beta_min) < 1e-4
assert abs(search.fun - e_fh) < 1e-5
kin, pot = energy_parts(fang_howard(search.x))
assert abs(pot / kin - 2) < 1e-3

e_better = 15 / 8 * gamma(2 / 3) * (8 / 9) ** (2 / 3)
search2 = minimize_scalar(lambda s: sum(energy_parts(three_halves(s))),
                          bounds=(0.1, 2), method="bounded",
                          options={"xatol": 1e-8})
assert abs(search2.fun - e_better) < 1e-4
assert a1 < e_better < e_fh
assert (e_better - a1) < 0.2 * (e_fh - a1)

# ---------- overlap and tails ----------
airy_norm = quad(lambda s: airy(s - a1)[0]**2, 0, 30)[0]


def exact_state(s):
    return airy(s - a1)[0] / np.sqrt(airy_norm)


def trial_state(s):
    return np.sqrt(beta_min**3 / 2) * s * np.exp(-beta_min * s / 2)


overlap2 = quad(lambda s: exact_state(s) * trial_state(s), 0, 30)[0]**2
overlap_bound = (a2 - e_fh) / (a2 - a1)
assert overlap_bound <= overlap2 < 1
tail_exact = quad(lambda s: exact_state(s)**2, 4, 30)[0]
tail_trial = quad(lambda s: trial_state(s)**2, 4, 40)[0]
assert tail_trial > tail_exact

# ---------- silicon example: rough typical inputs ----------
mass_z, mass_t = 0.916, 0.19      # electron masses
field = 0.05                      # V/nm, equal to 0.5 MV/cm
acceptors = 8e17                  # cm^-3
electrons = 1e11                  # cm^-2
temperature = 300.0               # K
eps_si, eps_sio2, eps_hfo2 = 11.7, 3.9, 20.0
barrier, mass_ox, t_ox = 3.1, 0.5, 1.0   # eV, electron masses, nm
half_h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2

dz = 0.01
z = dz * np.arange(1, 3000)


def scales(mass, f):
    length = (half_h2m / (mass * f)) ** (1 / 3)
    return length, f * length


def diagonalise(mass, f, extra=0.0):
    """Two lowest levels and the ground density (which sums to one)."""
    hop = half_h2m / mass / dz**2
    diagonal = 2 * hop + f * z + extra
    levels, vectors = eigh_tridiagonal(diagonal,
                                       -hop * np.ones(len(z) - 1),
                                       select="i", select_range=(0, 1))
    return levels, vectors[:, 0]**2


for mass in (mass_z, mass_t):
    for f in (field, field / 4):
        levels, density = diagonalise(mass, f)
        length, e0 = scales(mass, f)
        assert np.allclose(levels, airy_roots[:2] * e0, rtol=2e-4)
        assert abs(density @ z / (2 / 3 * a1 * length) - 1) < 2e-4

length, e0 = scales(mass_z, field)
ground, second, trial_energy = a1 * e0, a2 * e0, e_fh * e0
error = trial_energy - ground
depth_exact = 2 * ground / (3 * field)
depth_trial = 3 * length / beta_min
assert abs(depth_trial / depth_exact - trial_energy / ground) < 1e-9

# ---------- neglected potentials, by diagonalisation ----------
base, rho = diagonalise(mass_z, field)
eps_abs = eps_si * const.epsilon_0
curvature = const.e * acceptors * 1e6 / (2 * eps_abs) * 1e-18  # V/nm^2
electron_field = const.e * electrons * 1e4 / eps_abs * 1e-9    # V/nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm


def image(eps_ins):
    return (coulomb / (4 * eps_si) * (eps_si - eps_ins)
            / (eps_si + eps_ins) / z)


extras = {
    "depletion curvature": -curvature * z**2,
    "field of electrons": electron_field * (np.minimum.outer(z, z) @ rho),
    "image, thick SiO2": image(eps_sio2),
    "image, thick HfO2": image(eps_hfo2),
}
shifts = {}
for name, extra in extras.items():
    shift = diagonalise(mass_z, field, extra)[0][0] - base[0]
    first_order = rho @ extra
    assert shift <= first_order + 1e-9      # variational theorem
    assert abs(shift / first_order - 1) < 0.2
    shifts[name] = shift

# ---------- penetration into a flat oxide barrier ----------


def decay(energy):
    return np.sqrt(mass_ox * (barrier - energy) / half_h2m)


def matching(eps):
    ai, aip = airy(-eps)[:2]
    return aip - length * decay(eps * e0) * mass_z / mass_ox * ai


soft_root = brentq(matching, 1.1, a1)
soft_shift = (soft_root - a1) * e0
penetration = mass_ox / (mass_z * decay(ground))
assert abs(soft_shift / (-field * penetration) - 1) < 0.03

# Tunnel width: attempt rate times exp(-2 kappa t), prefactor left out
wave_number = np.sqrt(mass_z * ground / half_h2m)
tunnel_width = (field / (2 * wave_number)
                * np.exp(-2 * decay(ground) * t_ox))

# ---------- thermal occupation (Boltzmann, two valley ladders) ----------
kt = const.k * temperature / const.e
e0_t = scales(mass_t, field)[1]
energies = np.concatenate([airy_roots * e0, airy_roots * e0_t])
dos = np.concatenate([np.full(20, 2 * mass_t),
                      np.full(20, 4 * np.sqrt(mass_t * mass_z))])
weights = dos * np.exp(-(energies - ground) / kt)
weights /= weights.sum()
depth_thermal = weights @ (2 * energies / (3 * field))
dos_density = 2 * mass_t / (2 * np.pi * half_h2m) * kt * 1e14  # cm^-2
oxide_field = (eps_si / eps_sio2) * (field + electron_field) * 10
depletion = eps_abs * field * 1e9 / const.e * 1e-4             # cm^-2
bending = field**2 / (4 * curvature)                           # V

# ---------- printed values ----------
print(f"beta at minimum = {beta_min:.5f}")
print(f"Fang-Howard energy = {e_fh:.5f} E0")
print(f"numerical minimum = {search.fun:.5f} E0")
print(f"exact energy a1 = {a1:.5f} E0")
print(f"second level a2 = {a2:.5f} E0")
print(f"Fang-Howard excess = {100 * (e_fh / a1 - 1):.2f} %")
print(f"x exp(-g x^1.5) energy = {e_better:.5f} E0")
print(f"its excess = {100 * (e_better / a1 - 1):.2f} %")
print(f"squared overlap = {overlap2:.4f}")
print(f"lower bound on it = {overlap_bound:.4f}")
print(f"weight beyond 4 l, exact = {tail_exact:.4f}")
print(f"weight beyond 4 l, trial = {tail_trial:.4f}")
print("-- silicon example, inputs --")
print(f"masses = {mass_z}, {mass_t} electron masses")
print(f"field = {field * 10:.2f} MV/cm")
print(f"acceptors = {acceptors:.1e} cm^-3")
print(f"electrons = {electrons:.1e} cm^-2")
print(f"temperature = {temperature:.0f} K, kT = {kt * 1e3:.2f} meV")
print(f"permittivities Si, SiO2, HfO2 = {eps_si}, {eps_sio2}, {eps_hfo2}")
print(f"barrier = {barrier} eV, oxide mass = {mass_ox} electron masses")
print(f"oxide thickness for tunnelling = {t_ox} nm")
print("-- silicon example, results --")
print(f"length l = {length:.4f} nm")
print(f"energy E0 = {e0 * 1e3:.2f} meV")
print(f"b = {beta_min / length:.4f} nm^-1")
print(f"exact ground energy = {ground * 1e3:.2f} meV")
print(f"same, diagonalised = {base[0] * 1e3:.2f} meV")
print(f"Fang-Howard energy = {trial_energy * 1e3:.2f} meV")
print(f"variational error = {error * 1e3:.2f} meV")
print(f"exact gap to level 2 = {(second - ground) * 1e3:.2f} meV")
print(f"mean depth, exact = {depth_exact:.4f} nm")
print(f"mean depth, trial = {depth_trial:.4f} nm")
ratio = eps_sio2 / eps_si
print(f"SiO2 equivalent, exact = {depth_exact * ratio:.4f} nm")
print(f"SiO2 equivalent, trial = {depth_trial * ratio:.4f} nm")
print("-- neglected effects --")
print(f"depletion charge = {depletion:.2e} cm^-2")
print(f"band bending = {bending:.3f} V")
for name, shift in shifts.items():
    print(f"shift, {name} = {shift * 1e3:+.2f} meV")
print(f"penetration length = {penetration:.4f} nm")
print(f"shift, penetration = {soft_shift * 1e3:+.2f} meV")
print(f"tunnel width, order of magnitude = {tunnel_width:.0e} eV")
print(f"ground of other valleys = {a1 * e0_t * 1e3:.2f} meV")
print(f"share in ground subband = {100 * weights[0]:.1f} %")
print(f"share in other valleys = {100 * weights[20:].sum():.1f} %")
print(f"thermal mean depth = {depth_thermal:.3f} nm")
print(f"electrons / (DOS kT) = {electrons / dos_density:.4f}")
print(f"oxide field = {oxide_field:.2f} MV/cm")
print("OK")
```

Output:

```
beta at minimum = 1.81712
Fang-Howard energy = 2.47645 E0
numerical minimum = 2.47644 E0
exact energy a1 = 2.33811 E0
second level a2 = 4.08795 E0
Fang-Howard excess = 5.92 %
x exp(-g x^1.5) energy = 2.34723 E0
its excess = 0.39 %
squared overlap = 0.9673
lower bound on it = 0.9209
weight beyond 4 l, exact = 0.0022
weight beyond 4 l, trial = 0.0242
-- silicon example, inputs --
masses = 0.916, 0.19 electron masses
field = 0.50 MV/cm
acceptors = 8.0e+17 cm^-3
electrons = 1.0e+11 cm^-2
temperature = 300 K, kT = 25.85 meV
permittivities Si, SiO2, HfO2 = 11.7, 3.9, 20.0
barrier = 3.1 eV, oxide mass = 0.5 electron masses
oxide thickness for tunnelling = 1.0 nm
-- silicon example, results --
length l = 0.9405 nm
energy E0 = 47.02 meV
b = 1.9321 nm^-1
exact ground energy = 109.95 meV
same, diagonalised = 109.95 meV
Fang-Howard energy = 116.45 meV
variational error = 6.51 meV
exact gap to level 2 = 82.29 meV
mean depth, exact = 1.4660 nm
mean depth, trial = 1.5527 nm
SiO2 equivalent, exact = 0.4887 nm
SiO2 equivalent, trial = 0.5176 nm
-- neglected effects --
depletion charge = 3.23e+12 cm^-2
band bending = 1.010 V
shift, depletion curvature = -1.62 meV
shift, field of electrons = +1.70 meV
shift, image, thick SiO2 = +13.15 meV
shift, image, thick HfO2 = -7.30 meV
penetration length = 0.0871 nm
shift, penetration = -4.33 meV
tunnel width, order of magnitude = 6e-08 eV
ground of other valleys = 185.74 meV
share in ground subband = 78.1 %
share in other valleys = 18.4 %
thermal mean depth = 1.694 nm
electrons / (DOS kT) = 0.0244
oxide field = 1.55 MV/cm
OK
```
